# Critical temperature of fcc demixing: mean field, Bethe and Monte Carlo: a numerical check

```python
# RESULT UNDER TEST: for an equiatomic fcc alloy that demixes, with energy
# E = constant - J * sum over nearest-neighbour bonds of s_i s_j (s=+1: A, s=-1: B),
# the critical temperature t = k Tc / J is 12 in mean field,
# 2/ln(12/10) = 10.97 in the Bethe (pair) approximation, about 9.79 in Monte Carlo.
# Symbols: Z neighbours, m mean spin, c neighbour correlation <s s'>,
# x fraction of A, K = J/(kT). Reduced temperatures are kT/J.
import itertools
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(20241)
shell = [d for d in itertools.product((-2, -1, 0, 1, 2), repeat=3) if sum(d) % 2 == 0]
first = [d for d in shell if np.dot(d, d) == 2]
second = [d for d in shell if np.dot(d, d) == 4]
Z, Z2 = len(first), len(second)
t_mf = float(Z)
t_bethe = 2 / np.log(Z / (Z - 2))
t_quoted = 9.79            # Monte Carlo value named in the exercise (input)


def fcc_bonds(cells):
    """Periodic fcc box: number of sites and list of nearest-neighbour bonds."""
    side = 2 * cells
    sites = [p for p in itertools.product(range(side), repeat=3) if sum(p) % 2 == 0]
    index = {p: n for n, p in enumerate(sites)}
    half = [d for d in first if d > (0, 0, 0)]
    bonds = [(index[p], index[tuple((a + b) % side for a, b in zip(p, d))])
             for p in sites for d in half]
    return len(sites), np.array(bonds)


n_small, bonds_small = fcc_bonds(4)
n_big, bonds_big = fcc_bonds(8)
assert len(bonds_big) == n_big * Z // 2

# ---- alloy pair energies against the Ising form, on explicit configurations ----
V_AA, V_BB, V_AB = -1.3, -0.7, -0.6
J_pair = (2 * V_AB - V_AA - V_BB) / 4
bi, bj = bonds_big.T


def alloy_energy(s):
    a, b = s[bi], s[bj]
    return np.where(a != b, V_AB, np.where(a > 0, V_AA, V_BB)).sum()


ordered = np.repeat([1, -1], n_big // 2)
mixing = []
for _ in range(60):
    s = rng.permutation(ordered)
    dE = alloy_energy(s) - alloy_energy(ordered)
    dI = -J_pair * ((s[bi] * s[bj]).sum() - (ordered[bi] * ordered[bj]).sum())
    assert abs(dE - dI) < 1e-8
    mixing.append(alloy_energy(s) / n_big - Z * (V_AA + V_BB) / 4)
mix_over_J = np.mean(mixing) / J_pair
assert abs(mix_over_J - Z / 2) < 0.05      # sampling noise is about 0.01


# ---- Bethe approximation: minimise the pair free energy numerically ----
def pair_free_energy(m, t):
    """Minimum over c of f/(kT) per site; returns value and minimising c."""
    def f(c):
        pair = np.array([1 + 2 * m + c, 1 - 2 * m + c, 1 - c, 1 - c]) / 4
        single = np.array([1 + m, 1 - m]) / 2
        return (-Z * c / (2 * t) + Z / 2 * xlogy(pair, pair).sum()
                - (Z - 1) * xlogy(single, single).sum())
    r = minimize_scalar(f, bounds=(2 * abs(m) - 1 + 1e-9, 1 - 1e-9),
                        method="bounded", options={"xatol": 1e-10})
    return r.fun, r.x


def pair_curvature(t, h=0.01):
    return 2 * (pair_free_energy(h, t)[0] - pair_free_energy(0, t)[0]) / h**2


t_pair_numeric = brentq(pair_curvature, 9, 13)
assert abs(t_pair_numeric - t_bethe) < 1e-3   # finite step in m
c_bethe = pair_free_energy(0, t_bethe)[1]
assert abs(c_bethe - 1 / (Z - 1)) < 1e-5
for t in (8.0, 14.0):
    assert abs(pair_curvature(t) - (Z / (1 + np.tanh(1 / t)) - (Z - 1))) < 1e-3
grid = np.linspace(0, 0.5, 51)
m_below = grid[np.argmin([pair_free_energy(m, 0.99 * t_bethe)[0] for m in grid])]
m_above = grid[np.argmin([pair_free_energy(m, 1.01 * t_bethe)[0] for m in grid])]
assert m_below > 0.05 and m_above == 0        # continuous transition, no earlier jump

# ---- self-avoiding walks: rigorous upper bound on the critical temperature ----
steps = [a + 100 * b + 10000 * c for a, b, c in first]


def continuations(site, visited, left):
    """Number of self-avoiding continuations with 'left' more steps."""
    free = [site + d for d in steps if site + d not in visited]
    if left == 1:
        return len(free)
    total = 0
    for new in free:
        visited.add(new)
        total += continuations(new, visited, left - 1)
        visited.remove(new)
    return total


def walks_after_first(left):
    return continuations(steps[0], {0, steps[0]}, left)


walks2, walks6 = walks_after_first(2), walks_after_first(6)
triangles_per_bond = sum(1 for d in steps if steps[0] - d in steps)
assert walks2 == (Z - 1)**2 - triangles_per_bond
growth = walks6**(1 / 6)
t_bound = 1 / np.arctanh(1 / growth)
assert abs(1 / np.arctanh(1 / walks_after_first(1)) - t_bethe) < 1e-10

# the correlation inequality, by exact enumeration of an fcc octahedron
octa = np.array([(a, b) for a, b in itertools.combinations(range(6), 2) if a + b != 5])
states = np.array(list(itertools.product((-1, 1), repeat=6)))
octa_sum = (states[:, octa[:, 0]] * states[:, octa[:, 1]]).sum(axis=1)
linked = {a: [b for b in range(6) if b != a and a + b != 5] for a in range(6)}


def walk_sum(site, target, visited, v):
    if site == target:
        return 1.0
    return sum(v * walk_sum(n, target, visited | {n}, v)
               for n in linked[site] if n not in visited)


for t in (3.0, 6.0, 10.0):
    weight = np.exp(octa_sum / t)
    for target in (1, 5):
        exact = (weight * states[:, 0] * states[:, target]).sum() / weight.sum()
        assert 0 < exact <= walk_sum(0, target, {0}, np.tanh(1 / t))


# ---- Monte Carlo: Swendsen-Wang clusters, reweighted in the number of links ----
def cluster_sampling(n, bonds, t, sweeps):
    i, j = bonds.T
    p = 1 - np.exp(-2 / t)
    s = np.ones(n, dtype=np.int8)
    ones = np.ones(len(i))
    out = np.empty((sweeps, 3))
    for step in range(-sweeps // 10, sweeps):
        on = (s[i] == s[j]) & (rng.random(len(i)) < p)
        a, b = i[on], j[on]
        graph = coo_matrix((ones[:len(a)], (a, b)), shape=(n, n))
        count, label = connected_components(graph, directed=False)
        if step >= 0:
            size2 = (np.bincount(label) / n)**2
            s2 = size2.sum()
            out[step] = len(a), s2, 3 * s2**2 - 2 * (size2**2).sum()
        s = rng.integers(0, 2, count, dtype=np.int8)[label]
    return out


def averages(data, t_run, t):
    """Mean link number, <M^2>, <M^4> at t from a run at t_run."""
    shift = np.log(np.expm1(2 / t)) - np.log(np.expm1(2 / t_run))
    w = np.exp((data[:, 0] - data[:, 0].mean()) * shift)
    return w @ data / w.sum()


def binder(data, t_run, t):
    _, m2, m4 = averages(data, t_run, t)
    return 1 - m4 / (3 * m2**2)


octa_run = cluster_sampling(6, octa, 5.0, 4000)
for t in (5.0, 5.5):
    weight = np.exp(octa_sum / t)
    M = states.mean(axis=1)
    exact = [(weight * M**q).sum() / weight.sum() for q in (2, 4)]
    assert np.allclose(averages(octa_run, 5.0, t)[1:], exact, atol=0.025)  # noise

t_run = 9.8
run_small = cluster_sampling(n_small, bonds_small, t_run, 7000)
run_big = cluster_sampling(n_big, bonds_big, t_run, 4500)


def crossing(small, big):
    return brentq(lambda t: binder(big, t_run, t) - binder(small, t_run, t), 9.6, 10.0)


t_mc = crossing(run_small, run_big)
blocks = 10
jack = []
for b in range(blocks):
    parts = []
    for run in (run_small, run_big):
        length = len(run) // blocks
        parts.append(np.delete(run, slice(b * length, (b + 1) * length), axis=0))
    jack.append(crossing(*parts))
t_err = np.sqrt((blocks - 1) * np.var(jack))
assert t_err < 0.05
assert abs(t_mc - t_quoted) < 0.08        # statistics plus finite-size shift
assert t_mc + 3 * t_err < t_bound < t_bethe < t_mf


def neighbour_correlation(run, bonds):
    links = averages(run, t_run, t_quoted)[0]
    return 2 * links / (len(bonds) * (1 - np.exp(-2 / t_quoted))) - 1


c_small = neighbour_correlation(run_small, bonds_small)
c_big = neighbour_correlation(run_big, bonds_big)
assert c_big > 1.5 * c_bethe

# ---- worked example in the rough regime of Cu-Ni ----
k_meV = k_B / q_e * 1e3
J = 5.0                                   # meV, round model value
T_mf, T_bethe, T_quoted, T_mc = (t * J / k_meV for t in (t_mf, t_bethe, t_quoted, t_mc))
a_Cu, a_Ni = 0.361, 0.352                 # nm, rough
C11, C12 = 200.0, 135.0                   # GPa, rough alloy values
a_mean = (a_Cu + a_Ni) / 2
misfit = (a_Cu - a_Ni) / a_mean
Y = (C11 + 2 * C12) * (C11 - C12) / C11
film = minimize_scalar(lambda u: 0.5 * C11 * (2 + u * u) + C12 * (1 + 2 * u))
assert abs(film.fun - Y) < 1e-6           # relaxed biaxial energy for unit strain
volume = a_mean**3 / 4                    # nm^3 per atom
strain_meV = Y * 1e9 * misfit**2 * volume * 1e-27 / q_e * 1e3
sigma = 0.05                              # excess vibrational entropy / k; size and sign assumed, carried by neighbour pairs


def solution_Tc(strain=0.0, vib=0.0):
    """Temperature where the mean-field mixing free energy loses convexity."""
    def f(x, T):
        return (2 * Z * J * x * (1 - x) + k_meV * T * (xlogy(x, x) + xlogy(1 - x, 1 - x))
                - 4 * vib * k_meV * T * x * (1 - x) + strain * (x - 0.5)**2)
    h = 0.005
    return brentq(lambda T: f(0.5 + h, T) + f(0.5 - h, T) - 2 * f(0.5, T), 200, 1500)


assert abs(solution_Tc() - T_mf) < 0.1
drop_strain = strain_meV / (2 * k_meV)
assert abs(T_mf - solution_Tc(strain=strain_meV) - drop_strain) < 0.1
assert abs(solution_Tc(vib=sigma) - T_mf / (1 + t_mf * sigma / 6)) < 0.1
T_vib = T_quoted / (1 + t_quoted * sigma / 6)
J2_ratio = 0.1
rise_second = Z2 * J2_ratio / Z
D0, Q, distance, T_use = 1.0, 2.4, 5.0, 400.0    # cm2/s, eV, nm, K (rough)


def diffusion_years(T):
    D = D0 * np.exp(-Q * 1e3 / (k_meV * T))
    return (distance * 1e-7)**2 / D / (365.25 * 86400)


print(f"nearest neighbours Z: {Z}; second neighbours: {Z2}")
print(f"random-alloy mixing energy / J per atom, sampled: {mix_over_J:.3f}")
print(f"kTc/J mean field: {t_mf:.2f}")
print(f"kTc/J Bethe formula: {t_bethe:.4f}")
print(f"kTc/J Bethe, numerical pair free energy: {t_pair_numeric:.4f}")
print(f"kTc/J Monte Carlo quoted in exercise (input): {t_quoted:.2f}")
print(f"Monte Carlo box sizes: {n_small} and {n_big} sites")
print(f"Monte Carlo sweeps kept: {len(run_small)} and {len(run_big)}")
print(f"kTc/J Monte Carlo, this program: {t_mc:.3f}")
print(f"  jackknife statistical error: {t_err:.3f}")
print(f"Binder cumulant at crossing: {binder(run_big, t_run, t_mc):.3f}")
print(f"triangles per bond: {triangles_per_bond}")
print(f"2-step continuations after fixed first step: {walks2} (tree: {(Z-1)**2})")
print(f"6-step continuations after fixed first step: {walks6} (tree: {(Z-1)**6})")
print(f"walk growth factor per step (upper bound): {growth:.3f}")
print(f"rigorous upper bound on kTc/J from walks: {t_bound:.3f}")
print(f"neighbour correlation at Bethe Tc: {c_bethe:.4f}")
print(f"neighbour correlation at kT/J=9.79, {n_small} sites: {c_small:.3f}")
print(f"neighbour correlation at kT/J=9.79, {n_big} sites: {c_big:.3f}")
print(f"mean-field overestimate vs 9.79: {100*(t_mf/t_quoted-1):.1f} %")
print(f"Bethe overestimate vs 9.79: {100*(t_bethe/t_quoted-1):.1f} %")
print(f"share of mean-field error removed by Bethe: "
      f"{100*(t_mf-t_bethe)/(t_mf-t_quoted):.1f} %")
print(f"J fitted to true Tc, mean field: {100*(t_quoted/t_mf-1):.1f} % error")
print(f"J fitted to true Tc, Bethe: {100*(t_quoted/t_bethe-1):.1f} % error")
print(f"example J: {J:.1f} meV; J/k: {J/k_meV:.2f} K")
print(f"example random mixing energy: {Z*J/2:.1f} meV/atom")
print(f"Tc mean field: {T_mf:.1f} K")
print(f"Tc Bethe: {T_bethe:.1f} K")
print(f"Tc with quoted 9.79: {T_quoted:.1f} K")
print(f"Tc with this program's Monte Carlo: {T_mc:.1f} K")
print(f"rough lattice constants Cu, Ni: {a_Cu:.3f}, {a_Ni:.3f} nm")
print(f"rough C11, C12: {C11:.0f}, {C12:.0f} GPa; biaxial modulus Y: {Y:.1f} GPa")
print(f"misfit: {100*misfit:.2f} %; atomic volume: {volume:.5f} nm^3")
print(f"strain energy coefficient Y*misfit^2*volume: {strain_meV:.2f} meV/atom")
print(f"Tc lowering by coherency strain (mean field, layers normal to a cube axis): {drop_strain:.1f} K")
print(f"assumed excess vibrational entropy at x=1/2 (sign not established): {sigma:.2f} k/atom")
print(f"Tc (9.79) with that entropy: {T_vib:.1f} K, lowering {T_quoted-T_vib:.1f} K")
print(f"second-neighbour coupling assumed: {J2_ratio:.2f} J")
print(f"  mean-field Tc rise: {100*rise_second:.1f} % = {rise_second*T_mf:.1f} K")
print(f"rough diffusion: D0 {D0:.1f} cm2/s, Q {Q:.1f} eV, distance {distance:.0f} nm")
print(f"diffusion time at Tc (9.79): {diffusion_years(T_quoted):.1e} years")
print(f"diffusion time at {T_use:.0f} K: {diffusion_years(T_use):.1e} years")
print("verified")
```

It prints:

```
nearest neighbours Z: 12; second neighbours: 6
random-alloy mixing energy / J per atom, sampled: 6.009
kTc/J mean field: 12.00
kTc/J Bethe formula: 10.9696
kTc/J Bethe, numerical pair free energy: 10.9695
kTc/J Monte Carlo quoted in exercise (input): 9.79
Monte Carlo box sizes: 256 and 2048 sites
Monte Carlo sweeps kept: 7000 and 4500
kTc/J Monte Carlo, this program: 9.780
  jackknife statistical error: 0.013
Binder cumulant at crossing: 0.480
triangles per bond: 4
2-step continuations after fixed first step: 117 (tree: 121)
6-step continuations after fixed first step: 1347679 (tree: 1771561)
walk growth factor per step (upper bound): 10.510
rigorous upper bound on kTc/J from walks: 10.478
neighbour correlation at Bethe Tc: 0.0909
neighbour correlation at kT/J=9.79, 256 sites: 0.302
neighbour correlation at kT/J=9.79, 2048 sites: 0.267
mean-field overestimate vs 9.79: 22.6 %
Bethe overestimate vs 9.79: 12.0 %
share of mean-field error removed by Bethe: 46.6 %
J fitted to true Tc, mean field: -18.4 % error
J fitted to true Tc, Bethe: -10.8 % error
example J: 5.0 meV; J/k: 58.02 K
example random mixing energy: 30.0 meV/atom
Tc mean field: 696.3 K
Tc Bethe: 636.5 K
Tc with quoted 9.79: 568.0 K
Tc with this program's Monte Carlo: 567.4 K
rough lattice constants Cu, Ni: 0.361, 0.352 nm
rough C11, C12: 200, 135 GPa; biaxial modulus Y: 152.8 GPa
misfit: 2.52 %; atomic volume: 0.01133 nm^3
strain energy coefficient Y*misfit^2*volume: 6.88 meV/atom
Tc lowering by coherency strain (mean field, layers normal to a cube axis): 39.9 K
assumed excess vibrational entropy at x=1/2 (sign not established): 0.05 k/atom
Tc (9.79) with that entropy: 525.2 K, lowering 42.8 K
second-neighbour coupling assumed: 0.10 J
  mean-field Tc rise: 5.0 % = 34.8 K
rough diffusion: D0 1.0 cm2/s, Q 2.4 eV, distance 5 nm
diffusion time at Tc (9.79): 1.6e+01 years
diffusion time at 400 K: 1.4e+10 years
verified
```
